# The first correction to the Mott thermopower formula

## 1. What goes wrong

The Mott formula gives the thermopower of a degenerate conductor from the logarithmic slope of its transport function $\sigma(E)$. It is the leading term of a low-temperature expansion, and by itself it does not say how large the next term is.

Take a two-dimensional electron gas with a Fermi energy of 35.7 meV at 100 K. If $\sigma\propto E^2$, the Mott formula gives $-137\ \mu$V/K, while the full integral of the same model gives $-116\ \mu$V/K. The formula is too large in magnitude by 18 % of the full value. If $\sigma\propto E$, at the same density and temperature, the error is only 3 %. The first temperature correction explains the difference: it is present for $E^2$ and absent for a linear function.

## 2. From the Boltzmann equation to two integrals

The carriers are electrons of charge $-e$, with $e>0$. The energy $E$ and the chemical potential $\mu$ are measured from the local band edge, and $k$ is the Boltzmann constant. Scattering is elastic and described by a relaxation time $\tau(E)$. The phonons are assumed to stay in equilibrium.

Let $T$ and $\mu$ vary slowly along $x$, and let $\mathcal E$ be the electric field. To first order in the gradients, the steady Boltzmann equation is

$$v_x\frac{\partial f}{\partial x}-e\mathcal E\frac{\partial f}{\partial p_x}=-\frac{\delta f}{\tau},\qquad f=\frac{1}{e^{(E-\mu)/kT}+1}.$$

The Fermi function depends on position through $u=(E-\mu)/kT$. Since $\partial_x u=-\partial_x\mu/kT-(E-\mu)\partial_xT/kT^2$ and $df/du=kT\,\partial f/\partial E$,

$$\frac{\partial f}{\partial x}=\left(-\frac{\partial f}{\partial E}\right)\left[\partial_x\mu+\frac{E-\mu}{T}\partial_xT\right].$$

In the field term, $\partial f/\partial p_x=v_x\,\partial f/\partial E$. Hence

$$\delta f=-\tau v_x\left(-\frac{\partial f}{\partial E}\right)\left[e\mathcal E+\partial_x\mu+\frac{E-\mu}{T}\partial_xT\right].$$

The current density is $j=-e\sum v_x\delta f$, summed over states per unit volume (per unit area in two dimensions). Define

$$\sigma(E)=e^2\sum\tau v_x^2\,\delta(E-E_{\mathbf k}),\qquad L_n=\int\sigma(E)(E-\mu)^n\left(-\frac{\partial f}{\partial E}\right)dE .$$

With the electrochemical field $\mathcal E^*=\mathcal E+\partial_x\mu/e$, which is what a voltmeter registers, the current becomes

$$j=L_0\mathcal E^*+\frac{L_1}{eT}\partial_xT .$$

The thermopower is $S=\mathcal E^*/\partial_xT$ at $j=0$:

$$S=-\frac{1}{eT}\frac{L_1}{L_0}. \tag{1}$$

It is negative when electrons above $\mu$ conduct better than those below. A factor in $\tau$ that does not depend on energy cancels.

Equation (1) was tested by summing the Boltzmann solution over a grid of wave vectors, with finite differences for the gradients. For a parabolic two-dimensional band with $\tau\propto E$ and $kT/\mu=0.1$, both the sum and the energy integrals give $S=-0.637029\,k/e$.

## 3. Moments of the thermal window

With $x=(E-\mu)/kT$, the factor $-\partial f/\partial E$ becomes $w(x)/kT$, where

$$w(x)=\frac{e^x}{(e^x+1)^2}=\frac{1}{4\cosh^2(x/2)} .$$

This function is even, so its odd moments vanish. Its integral is $M_0=1$. For $x>0$ it has the expansion

$$w(x)=\sum_{m=1}^{\infty}(-1)^{m+1}m\,e^{-mx}. \tag{2}$$

Using $\int_0^\infty x^{2n}e^{-mx}dx=(2n)!/m^{2n+1}$ and doubling for the negative half-line,

$$M_{2n}=2(2n)!\sum_{m=1}^\infty\frac{(-1)^{m+1}}{m^{2n}}=2(2n)!\,(1-2^{1-2n})\,\zeta(2n).$$

The last step writes the alternating sum as the full sum minus twice its even terms; the even terms add up to $2^{-2n}\zeta(2n)$. From $\zeta(2)=\pi^2/6$, $\zeta(4)=\pi^4/90$ and $\zeta(6)=\pi^6/945$,

$$M_2=\frac{\pi^2}{3},\qquad M_4=\frac{7\pi^4}{15},\qquad M_6=\frac{31\pi^6}{21}.$$

## 4. The first correction

Let $\sigma$ be smooth near $\mu$, with $\sigma$ and $\sigma'$ nonzero there. The chemical potential must lie many $kT$ above any band edge, so that the integrals may run over all $x$. The Taylor series is

$$\sigma(\mu+kTx)=\sigma+kTx\,\sigma'+\tfrac12(kTx)^2\sigma''+\tfrac16(kTx)^3\sigma'''+\dots,$$

with every derivative taken at $\mu$. In $L_0$ the even powers survive. In $L_1$ the extra factor $kTx$ selects the odd ones:

$$L_0=\sigma+\tfrac12M_2(kT)^2\sigma''+O(T^4),$$

$$L_1=M_2(kT)^2\sigma'+\tfrac16M_4(kT)^4\sigma'''+O(T^6).$$

Divide, and use $1/(1+\epsilon)=1-\epsilon+\dots$ for the denominator:

$$\frac{L_1}{L_0}=M_2(kT)^2\frac{\sigma'}{\sigma}\left[1+(kT)^2\left(\frac{M_4}{6M_2}\frac{\sigma'''}{\sigma'}-\frac{M_2}{2}\frac{\sigma''}{\sigma}\right)+O(T^4)\right].$$

Here $M_4/6M_2=7\pi^2/30$ and $M_2/2=\pi^2/6$. Equation (1) then gives

$$S=-\frac{\pi^2k^2T}{3e}\frac{\sigma'}{\sigma}\left[1+C(kT)^2+O(T^4)\right],\qquad C=\frac{7\pi^2}{30}\frac{\sigma'''}{\sigma'}-\frac{\pi^2}{6}\frac{\sigma''}{\sigma}. \tag{3}$$

The prefactor is the Mott formula. The second term of $C$ comes from the conductance: positive curvature raises $L_0$ and lowers $|S|$. The first comes from the asymmetry of $\sigma$ about $\mu$ beyond its slope.

As a test, take $\sigma=E^{3/2}e^{0.3E}$ and $\mu=1$ in arbitrary energy units. Equation (3) gives $C=-1.92567$, and numerical integration extrapolated to $T=0$ gives the same digits.

If $\sigma'(\mu)=0$, the Mott term vanishes and the bracket in (3) cannot be used. The expansion of $L_1$ then starts with $\sigma'''$, and $S=-(7\pi^4/90)(k^4T^3/e)\,\sigma'''/\sigma$ to leading order. Here $\mu$ is the chemical potential at the temperature considered. If the slope vanishes at the Fermi energy instead and the density is fixed, the shift of $\mu$ described in section 7 can add another term of order $T^3$.

## 5. Power laws

For $\sigma\propto E^p$,

$$\frac{\sigma'''}{\sigma'}=\frac{(p-1)(p-2)}{\mu^2},\qquad\frac{\sigma''}{\sigma}=\frac{p(p-1)}{\mu^2},$$

so that

$$C\mu^2=\frac{\pi^2(p-1)}{30}\left[7(p-2)-5p\right]=\frac{\pi^2}{15}(p-1)(p-7). \tag{4}$$

The correction is negative for $1<p<7$. Numerical integration gives $-3.2899$ for $p=2$ and $-5.2638$ for $p=3$, in agreement with (4).

The correction vanishes at $p=1$, but also at $p=7$. A vanishing first correction therefore does not imply a linear $\sigma$. To see what distinguishes the two cases, write $t=kT/\mu$ and go one order further for $p=7$:

$$\frac{L_0}{\mu^7}=1+21M_2t^2+35M_4t^4+\dots,$$

$$\frac{L_1}{7M_2t^2\mu^8}=1+\frac{5M_4}{M_2}t^2+\frac{3M_6}{M_2}t^4+\dots$$

Both $t^2$ coefficients equal $7\pi^2$ and cancel in the ratio. What remains is

$$\left(\frac{3M_6}{M_2}-35M_4\right)t^4=\left(\frac{93}{7}-\frac{49}{3}\right)\pi^4t^4=-\frac{64\pi^4}{21}t^4\approx-297\,t^4 .$$

The numerical coefficient is $-296.8$. At $p=7$ the cancellation is confined to one order.

## 6. Linear transport function

Let $\sigma(E)=\sigma(\mu)+s(E-\mu)$ at all energies. No expansion is needed:

$$L_0=\sigma(\mu)M_0+s\,kT\,M_1=\sigma(\mu),\qquad L_1=\sigma(\mu)\,kT\,M_1+s(kT)^2M_2=\frac{\pi^2}{3}(kT)^2s,$$

because $M_1=0$. The ratio is the Mott formula at every temperature, provided that $\mu$ is the chemical potential at that temperature. The corrections in (3) come from the second and higher derivatives of $\sigma$, and these are all zero here.

This function becomes negative at low energy, which a conductivity cannot do. A real band has an edge. Put it at $E=0$ and let $\sigma=aE$ above it and zero below, with $\eta=\mu/kT$. Integrating by parts, with $w=-d(e^x+1)^{-1}/dx$,

$$\frac{L_0}{a\,kT}=\int_{-\eta}^{\infty}(x+\eta)w\,dx=\int_{-\eta}^\infty\frac{dx}{e^x+1}=\ln(1+e^\eta).$$

For $L_1$, take the integral over the whole line, which is $\pi^2/3$, and subtract the part below the edge:

$$\frac{L_1}{a(kT)^2}=\frac{\pi^2}{3}-R(\eta),\qquad R(\eta)=\int_{-\infty}^{-\eta}x(x+\eta)w\,dx .$$

For $\eta>0$, substitute $x=-(\eta+u)$, so that $x(x+\eta)=u(u+\eta)$, and use the series (2):

$$R(\eta)=\sum_{m=1}^\infty(-1)^{m+1}e^{-m\eta}\int_0^\infty u(u+\eta)\,m\,e^{-mu}du=\sum_{m=1}^\infty(-1)^{m+1}e^{-m\eta}\left(\frac{2}{m^2}+\frac{\eta}{m}\right).$$

For large $\eta$, $R\approx(\eta+2)e^{-\eta}$ and $\ln(1+e^\eta)\approx\eta+e^{-\eta}$. Relative to the Mott value at the same $\mu$,

$$\frac{S}{S_{\rm Mott}(\mu)}-1\approx-e^{-\eta}\left[\frac{3(\eta+2)}{\pi^2}+\frac1\eta\right]. \tag{5}$$

At $\eta=12$ both this law and direct integration give $-2.666\times10^{-5}$. At fixed $\mu>0$, $e^{-\mu/kT}$ divided by any power of $T$ tends to zero as $T\to0$. Every coefficient of a power-law correction is therefore zero. The deviation itself is not.

In the opposite, nondegenerate limit $\eta\to-\infty$, the window above the edge is $w\approx e^{-x}$. With $x=u-\eta$, the integrals become $L_0/(akT)=e^\eta\int_0^\infty ue^{-u}du=e^\eta$ and $L_1/[a(kT)^2]=e^\eta\int_0^\infty u(u-\eta)e^{-u}du=(2-\eta)e^\eta$. Hence $S=-(k/e)(2-\eta)$, which has nothing in common with the Mott formula. Linearity helps only while the edge lies well outside the thermal window.

## 7. Fixed density

In a sample whose doping and gate charge stay constant, the density $n$ is fixed, and $\mu$ follows from it at each temperature. Let $D(E)$ be the density of states and $N(E)$ its integral from the band edge. Integration by parts gives

$$n=\int Df\,dE=\int N\left(-\frac{\partial f}{\partial E}\right)dE=N(\mu)+\frac{\pi^2}{6}(kT)^2D'(\mu)+\dots$$

At $T=0$, $n=N(E_F)$. Subtracting, with $N(\mu)-N(E_F)\approx D\,(\mu-E_F)$,

$$\mu-E_F=-\frac{\pi^2}{6}(kT)^2\frac{D'}{D}+O(T^4).$$

This shift changes the Mott factor $\sigma'/\sigma$ by the relative amount $(\mu-E_F)(\sigma''/\sigma'-\sigma'/\sigma)$. With all derivatives now taken at $E_F$, the coefficient in (3) becomes

$$C_n=C-\frac{\pi^2}{6}\frac{D'}{D}\left(\frac{\sigma''}{\sigma'}-\frac{\sigma'}{\sigma}\right). \tag{6}$$

For the function tested in section 4, with $E_F=1$ and $D\propto\sqrt E$, the formula and the integration both give $C_n=-1.24028$.

For $\sigma\propto E$ in a three-dimensional parabolic band, $C=0$, $D'/D=1/2E_F$ and the parenthesis is $-1/E_F$. Then $C_n=\pi^2/12E_F^2$: a power-law correction has returned, through $\mu(T)$ alone. The claim that all such corrections vanish for linear $\sigma$ thus refers to $\mu(T)$, not in general to $E_F$.

In a two-dimensional parabolic band $D$ is constant. Then $n=D\,kT\ln(1+e^\eta)=DE_F$, which gives

$$\mu=E_F+kT\ln\left(1-e^{-E_F/kT}\right).$$

The shift is exponentially small. For linear $\sigma$, moreover, $L_0=aE_F$ at all temperatures, so

$$\frac{S}{S_{\rm Mott}(E_F)}=1-\frac{3}{\pi^2}R(\eta). \tag{7}$$

Here the power-law corrections vanish at fixed density too.

## 8. Example: electrons in a GaAs quantum well

Take rough typical values: a well 10 nm wide, an effective mass $m$ of 0.067 electron masses, and a density of $10^{12}$ cm$^{-2}$. With $D=m/\pi\hbar^2$ for two spins,

$$E_F=\frac{\pi\hbar^2n}{m}=35.73\ \text{meV}.$$

In two dimensions $\sigma\propto D\,v^2\tau\propto E\tau$. Two limits of scattering fix $\tau$:

- Short-range defects have a matrix element independent of wave vector. The scattering rate is proportional to $D$, so $\tau$ is constant and $\sigma\propto E$.
- Unscreened charges in the plane have a matrix element $\propto1/q$, with $q=2k_e\sin(\theta/2)$ for electron wave number $k_e$ and scattering angle $\theta$. The rate is $\propto\int(1-\cos\theta)\,q^{-2}d\theta\propto1/k_e^2$, because $1-\cos\theta=2\sin^2(\theta/2)$. So $\tau\propto E$ and $\sigma\propto E^2$.

At 50 K, $kT=4.309$ meV and $kT/E_F=0.1206$. With $k/e=86.17\ \mu$V/K, the Mott value for $\sigma\propto E$ is

$$S=-\frac{\pi^2}{3}(86.17)(0.1206)=-34.2\ \mu\text{V/K}.$$

The full integral differs from this by $-0.08$ % of the Mott value. For $\sigma\propto E^2$ the Mott value doubles to $-68.4$. Equation (4) multiplies it by $1-3.290\,(0.1206)^2=0.952$, giving $-65.1$; the full value is $-65.3\ \mu$V/K.

For $\sigma\propto E^2$ at fixed density, in $\mu$V/K:

| $T$ (K) | Mott | corrected | full |
|---|---|---|---|
| 25 | −34.2 | −33.8 | −33.8 |
| 50 | −68.4 | −65.1 | −65.3 |
| 100 | −136.8 | −110.6 | −116.2 |

At 100 K the first correction overshoots. For $E^2$ without a band edge, $L_0=\mu^2(1+\pi^2t^2/3)$ and $L_1=(2\pi^2/3)t^2\mu^3$, so the whole power series sums to $1/(1+\pi^2t^2/3)$. With $\mu=E_F$ and $t=0.2412$ this gives $-114.8\ \mu$V/K. The remaining difference of about $1.5\ \mu$V/K comes from the band edge and the shift of $\mu$, which are no longer negligible at $E_F/kT\approx4$.

In a gas of zero thickness, screening leads to a case between the limits. It replaces $1/q$ by $1/(q+q_s)$. A sheet charge has the interaction $e^2/2\kappa\varepsilon_0q$, with $\kappa$ the relative permittivity, and the static response of the gas is taken as its long-wavelength value $D$ at all $q$, which neglects its decrease beyond $2k_F$. Hence $q_s=e^2D/2\kappa\varepsilon_0=0.196$ nm$^{-1}$ for $\kappa=12.9$, to be compared with $2k_F=0.50$ nm$^{-1}$. The local exponent $d\ln\sigma/d\ln E$ at $E_F$ is then 1.65, and numerical derivatives in (3) give $CE_F^2=-2.19$. At 50 K the Mott value is $-56.3$, the corrected value $-54.5$ and the full value $-54.5\ \mu$V/K.

These numbers illustrate the formula; they are not accurate values for a 10 nm well. Zero thickness would require $2k_F$ times the width to be small, and here it is 5. For charges at the centre of a well with hard walls, the width alone changes the full value to about $-66\ \mu$V/K. Using the wave-number-dependent response at 50 K instead of the constant $D$, at zero thickness, gives about $-49$; both changes together give about $-64\ \mu$V/K. With the wave function of a 0.25 eV barrier in place of hard walls, the values $-66$ and $-64$ become about $-69$ and $-67\ \mu$V/K. Each shift is larger than the correction to the Mott formula. Moreover, with the zero-temperature response the slope of $\sigma(E)$ jumps at $E_F$, and (3), which needs a smooth function, does not apply. The response at a finite temperature removes the jump, but $\sigma(E)$ then changes with temperature, and $C$ is no longer a fixed coefficient.

## 9. The model beside a real well

All material inputs are rough. At 50 K some neglected effects are small. A square well with a 0.25 eV barrier, parabolic bands and the same mass in well and barrier puts the second subband 93 meV above the first, with about $2\times10^{-7}$ of the electrons in it; a barrier mass of 0.092 together with the nonparabolicity below lowers the gap to about 86 meV and raises the share to about $10^{-6}$, which is still negligible. A nonparabolicity of 0.6 eV$^{-1}$ changes the short-range result by only 0.4 %, but this is a cancellation: the bending of the band within the subband lowers $|S|$ by 3.6 %, and the heavier mass at the confinement energy raises it by about 4 %. For unscreened charges the net change is 3.5 % (2.3 $\mu$V/K) and for screened charges at zero thickness 1.9 % (1.1 $\mu$V/K), comparable to the corrections to the Mott formula in those cases. For a mobility of $10^5$ cm$^2$/Vs, $\hbar/\tau=0.17$ meV is far below $kT$. 
Optical phonons cannot be dismissed in the same way. Let their energy be $\hbar\omega=36$ meV and their coupling rate $W=10^{13}$ s$^{-1}$. A deviation of $f$ at energy $E$ decays through them at roughly the rate $W[2N+f(E+\hbar\omega)+1-f(E-\hbar\omega)]$, where $N$ is the Bose occupation. The part $N+1-f(E-\hbar\omega)$ needs a state at $E-\hbar\omega$, so it is absent for $E<\hbar\omega$. This includes $E=\mu$, which here lies just below 36 meV. The rate at $\mu$ is then about 1.8 % of the elastic rate at 50 K and 1.2 times that rate at 100 K. The numerical output lists twice these values because it includes the absent part; its label "upper estimate" applies only at $E=\mu$, not to the whole thermal window. Farther from $\mu$ the rate grows, because $1-f(E-\hbar\omega)$ increases above $\mu$ and $f(E+\hbar\omega)$ increases below it. At 50 K it reaches about 20 % of the elastic rate at a distance of $3kT$ from $\mu$, where electrons still contribute to $L_1$. The values at 50 and 100 K therefore compare formulas within the elastic model and do not predict the thermopower of a real well.

The assumption of equilibrium phonons can also fail seriously. Electrons drifting at speed $v$ give acoustic phonons the momentum $nmv/\tau_{ac}$ per unit area and time. If the phonons keep it over a path $\Lambda$ at sound speed $s$, they hold $P=nmv\Lambda/s\tau_{ac}$ and carry an energy flux $s^2P$. Dividing by the electric current $-nev$ gives a Peltier coefficient $-s\Lambda/\mu_{ac}$, where $\mu_{ac}=e\tau_{ac}/m$. The Kelvin relation $S=\Pi/T$ then yields

$$S_{\rm drag}\approx-\frac{s\Lambda}{\mu_{ac}T}.$$

For $s=5000$ m/s, $\Lambda=10\ \mu$m and $\mu_{ac}=5\times10^5$ cm$^2$/Vs at 50 K, this is $-20\ \mu$V/K. It would move the screened-charge result from about $-55$ to about $-75\ \mu$V/K, a change some ten times larger than the Mott correction of $1.8\ \mu$V/K. The estimate is proportional to $\Lambda$, which depends on the sample. A measured departure from the Mott formula in such a well can be read as the correction (3) only after phonon drag and inelastic scattering have been accounted for, and only if $\sigma(E)$ at the measuring temperature, including the effects of screening and well width, is known accurately enough to fix the Mott value itself. The numerical output below lists the inputs and results.

## Computed values

```
Tests of the expansion (dimensionless)
S from k-space Boltzmann sum: -0.637029 k/e
S from energy integrals: -0.637029 k/e
window moments M2, M4, M6: 3.28987 45.45758 1419.19357
general C, fixed mu: numeric -1.92567, formula -1.92567
general C, fixed n: numeric -1.24028, formula -1.24028
sigma ~ E^1.5: numeric coefficient -1.8094
sigma ~ E^2: numeric coefficient -3.2899
sigma ~ E^3: numeric coefficient -5.2638
sigma ~ E^7: numeric coefficient -0.0006
sigma ~ E^7: next coefficient -296.8
linear, no edge, kT/mu=0.5: deviation -8.9e-16
linear, edge, eta=12, fixed mu: -2.6659e-05
  leading exponential law: -2.6659e-05
linear, 2D fixed n, E_F/kT=15: -1.5807e-06
  leading exponential law: -1.5807e-06
linear, 3D fixed n: coefficient 0.8225
GaAs quantum well, rough typical inputs
mass 0.067 m_e, density 1.0e+12 cm^-2
width 10 nm, barrier 0.25 eV
permittivity 12.9, mobility 1.0e+05 cm2/Vs
E_F 35.730 meV, k_F 0.2507 nm^-1, k/e 86.173 uV/K
T 25 K: kT 2.1543 meV, kT/E_F 0.0603, mu 35.7296 meV
  sigma~E: Mott -17.094, full -17.094 uV/K, deviation -0.0000 %
  sigma~E^2: Mott -34.187, first corr. -33.779, full -33.783 uV/K
  optical-phonon/elastic rate, upper estimate: 0.0000
T 50 K: kT 4.3087 meV, kT/E_F 0.1206, mu 35.7285 meV
  sigma~E: Mott -34.187, full -34.161 uV/K, deviation -0.0783 %
  sigma~E^2: Mott -68.375, first corr. -65.104, full -65.262 uV/K
  optical-phonon/elastic rate, upper estimate: 0.0358
T 100 K: kT 8.6173 meV, kT/E_F 0.2412, mu 35.5921 meV
  sigma~E: Mott -68.375, full -66.340 uV/K, deviation -2.9760 %
  sigma~E^2: Mott -136.750, first corr. -110.580, full -116.235 uV/K
  optical-phonon/elastic rate, upper estimate: 2.3372
Screened charges, 50 K
screening wave number 0.1963 nm^-1, exponent at E_F 1.6468
coefficient C*E_F^2: -2.1929
Mott -56.301, first corr. -54.506, full -54.524 uV/K
shift from 400 to 600 nodes: 9.2e-13 uV/K
Neglected effects, 50 K
subband levels 32.77, 125.90 meV; gap 93.12 meV
grid check of levels, largest shift 0.0092 meV
share of electrons in second subband: 2.0e-07
nonparabolicity input 0.6 eV^-1: sigma~E case -34.309 uV/K, change 0.44 %
elastic time 3.809 ps, hbar/tau 0.1728 meV, k_F*path 414
optical inputs: 36 meV, 1e+13 s^-1
drag inputs: 5000 m/s, 10 um, 5e+05 cm2/Vs
phonon-drag estimate: -20.0 uV/K
```
